# Integrated diffusivity of a line compound from its layer thickness

## The problem

Two pure elements A and B are pressed together and held at constant temperature. Neither dissolves in the other. They form one compound, a line compound in which the atomic fraction of B is $x=0.5$. After $t=1\times10^{5}$ s, a little over a day, a flat layer of the compound $X=10$ µm thick lies between the elements. Growth is controlled by diffusion through the layer.

(a) Relate $X$ and $t$ to the integrated diffusivity of the compound.

(b) Calculate the integrated diffusivity.

(c) Would it matter if $X$ were replaced by the total thickness of A and B consumed?

**Definition.** Let $N$ be the local atomic fraction of B and $D$ the interdiffusion coefficient. A real line compound exists over a very narrow range of compositions, from $N_1$ to $N_2$, with width $\Delta N=N_2-N_1$. Its integrated diffusivity is

$$D_{\rm int}=\int_{N_1}^{N_2}D\,dN .$$

Since $N$ has no unit, $D_{\rm int}$ has the unit of a diffusivity, m²/s.

## Hints

1. Put A on the left and B on the right. Which way does each element move through the layer?
2. The layer can store very little extra A or B. What does this say about the flux at different depths? Integrate Fick's law across the layer.
3. Pure B contains no A. Where must the A atoms in newly formed compound at the B face come from? Ask the corresponding question at the other face.
4. In the frame where equal numbers of A and B atoms cross each plane, both faces advance. Add the two speeds before integrating over time.
5. For part (c), count atoms and then convert them to thickness with the molar volume of each phase.

## Full solution

### Flux through the layer

Let $z$ point from A to B. In the compound $N$ rises slightly with $z$, from $N_1$ at the A face to $N_2$ at the B face, so B diffuses to the left and A to the right. We describe the fluxes in the frame where equal numbers of A and B atoms cross any plane in opposite directions. Let $J>0$ be the size of either flux, in moles per area and time, and let $V$ be the volume of compound per mole of atoms. The concentration of B is $N/V$, and $V$ is practically constant over so narrow a range. Fick's law for B gives a flux $-(D/V)\,dN/dz$, where the minus sign means motion to the left. Its size is

$$J=\frac{D}{V}\frac{dN}{dz}.$$

The flux could vary with depth only if atoms accumulated inside the layer. The composition can change by no more than about $\Delta N$, so the stored amount is of order $\Delta N\,X/V$. The amount of B that must cross the layer to build it, counted in this frame, is of order $x(1-x)X/V$. Their ratio is of order $\Delta N/[x(1-x)]$, which is negligible for a line compound. We therefore take $J$ as uniform in $z$, though it changes with time. Integrating over the thickness gives

$$\int_0^X J\,dz=\frac1V\int_{N_1}^{N_2}D\,dN
\quad\Longrightarrow\quad
JX=\frac{D_{\rm int}}{V}. \tag{1}$$

This step assumes local equilibrium at both faces: the compound touching A has composition $N_1$, and the compound touching B has composition $N_2$. These limits are fixed by the phase diagram, so $D_{\rm int}$ is a constant at a given temperature.

Equation (1) also shows why the integral is the useful quantity. The layer thickness determines $D_{\rm int}$ but not $\Delta N$ and $D$ separately. A narrower range with a proportionally larger mean $D$ carries the same flux.

### Motion of the two faces

At the B face, let the boundary advance into B at speed $v_B$, measured in the frame chosen above. During $dt$ it adds $v_B\,dt/V$ moles of atoms of compound per area, of which a fraction $1-x$ is A. Pure B supplies no A, so all of it arrives by diffusion:

$$J\,dt=(1-x)\frac{v_B\,dt}{V}
\quad\Longrightarrow\quad
v_B=\frac{JV}{1-x}.$$

At the A face, let the boundary advance into A at speed $v_A$. The new compound contains a fraction $x$ of B, and all of that B has crossed the layer:

$$J\,dt=x\frac{v_A\,dt}{V}
\quad\Longrightarrow\quad
v_A=\frac{JV}{x}.$$

The faces move in opposite directions, so the thickness grows at the sum of their speeds:

$$\frac{dX}{dt}=v_A+v_B
=JV\left(\frac1x+\frac1{1-x}\right)
=JV\,\frac{(1-x)+x}{x(1-x)}
=\frac{JV}{x(1-x)}.$$

Equation (1) gives $JV=D_{\rm int}/X$, and therefore

$$\frac{dX}{dt}=\frac{D_{\rm int}}{x(1-x)\,X}. \tag{2}$$

A thicker layer grows more slowly because the same composition difference is spread over a longer path.

### Growth law

Multiply equation (2) by $X$ and integrate from zero thickness at time zero:

$$\int_0^X X'\,dX'=\frac{D_{\rm int}}{x(1-x)}\int_0^t dt'
\quad\Longrightarrow\quad
\frac{X^2}{2}=\frac{D_{\rm int}\,t}{x(1-x)}.$$

Solving for the integrated diffusivity answers part (a):

$$\boxed{D_{\rm int}=x(1-x)\frac{X^2}{2t}} \tag{3}$$

The molar volume $V$ has cancelled, and the molar volumes of the pure elements never entered. The pure phases simply shift as they are consumed.

The factor $x(1-x)$ counts atoms. If $x$ is small, the compound needs little B, and a given flux of B builds a thick layer at the A face. At fixed $D_{\rm int}$ and $t$, the thickness is therefore smallest at $x=0.5$, where $x(1-x)$ is largest. The formula cannot be carried to $x\to0$ at fixed $\Delta N$, because the range must remain much narrower than both $x$ and $1-x$.

### Numbers

For part (b), first convert the thickness: $X=10\ \text{µm}=1\times10^{-5}$ m. Then

$$\frac{X^2}{2t}=\frac{(1\times10^{-5}\ \text{m})^2}{2\times10^{5}\ \text{s}}
=5.0\times10^{-16}\ \text{m}^2/\text{s},
\qquad x(1-x)=0.25,$$

$$D_{\rm int}=0.25\times5.0\times10^{-16}\ \text{m}^2/\text{s}
=1.25\times10^{-16}\ \text{m}^2/\text{s}
=1.25\times10^{-12}\ \text{cm}^2/\text{s}.$$

Leaving out $x(1-x)$ would make the answer four times too large.

This number is not the interdiffusion coefficient at a point in the layer. If the homogeneity range were 0.001 wide, the mean $D$ would be $D_{\rm int}/\Delta N=1.25\times10^{-13}$ m²/s, a thousand times larger than $D_{\rm int}$.

Equation (2) gives the growth rate at the end of the anneal:

$$\frac{dX}{dt}=\frac{1.25\times10^{-16}\ \text{m}^2/\text{s}}{0.25\times10^{-5}\ \text{m}}
=5.0\times10^{-11}\ \text{m/s}.$$

This is half the average rate $X/t=1\times10^{-10}$ m/s, as parabolic growth requires. Under the same conditions, doubling the thickness to 20 µm would take four times as long in total, $4\times10^5$ s.

Because $D_{\rm int}$ varies as $X^2$, a thickness reading 5 % too high raises the result by 10 %.

### A test without interface laws

The derivation imposed a uniform flux and two interface balances. Both can be tested by solving the diffusion equation through all three phases, starting from pure A against pure B. The calculation used cells holding equal numbers of atoms, with $D_{\rm int}=1$ in units of cell² per unit time, and ran for 200 time units. Diffusion was allowed only within the compound's composition range, and the layer formed without a prescribed growth law.

Equation (3), applied to the resulting thickness, should return 1. For $x=0.5$ it gave 1.006 with a range 0.01 wide and 1.013 with a range 0.02 wide. For $x=0.25$ and width 0.01 it gave 1.009. All three lie within the 3 % tolerance set for the finite cells and finite composition range.

### Consumed thickness and a real case

Aluminium and antimony suit the model. They form one compound, AlSb, with $x=0.5$, and dissolve very little in each other as solids. The thickness and time in this exercise are of a size met in laboratory diffusion couples, but they are not a measurement on Al–Sb.

Take A as Al and B as Sb. Rough room-temperature densities of 2.7, 6.7 and 4.3 g/cm³ for Al, Sb and AlSb give volumes of 10.0, 18.2 and 17.3 cm³ per mole of atoms. Half of the atoms in the layer are Al and half are Sb, so the consumed thicknesses are

$$h_{\rm Al}=0.5\times10\ \text{µm}\times\frac{10.0}{17.3}=2.9\ \text{µm},
\qquad
h_{\rm Sb}=0.5\times10\ \text{µm}\times\frac{18.2}{17.3}=5.3\ \text{µm}.$$

Before rounding, they add to 8.1 µm. The compound is thicker than the material it replaces because its atoms occupy more volume on average.

The answer to part (c) is therefore yes. Using 8.1 µm for $X$ in equation (3) would make $D_{\rm int}$ 34 % too low. This comparison assumes that all the expansion occurs along the growth direction. In a real couple, sideways constraint can produce stress, and cracks or pores that block part of the diffusion path would make the simple growth law unreliable.

The result is an effective value, averaged over the growth time if the layer's structure changes. If atoms also travel along grain boundaries, their contribution is included, and a layer with different grains may give another value. Nor does the thickness reveal which element moves faster. The separate speeds $v_A$ and $v_B$ belong to the frame chosen above. Relative to the crystal lattice, if only B moves, all new compound forms at the A face and none at the B face. The sum of the two speeds, and so equation (3), is the same in either frame. The variations estimate two further departures from the model.

## Variation 1: B dissolves slightly in A

**Question.** Suppose A can dissolve B up to a small atomic fraction $s$, with diffusivity $D_A$. How does this change the value of $D_{\rm int}$ deduced from the same $X$ and $t$?

**Solution.** Some B crossing the layer now escapes into A instead of building compound. Let $y$ be the distance into A from the interface. If B penetrates much farther than the thickness of A consumed, the interface can be treated as fixed when finding this loss. In a thick piece of A,

$$N(y,t)=s\,\operatorname{erfc}\!\left(\frac{y}{2\sqrt{D_At}}\right).$$

The gradient at $y=0$ is $-s/\sqrt{\pi D_At}$. With $V_A$ the molar volume of A, the flux lost is

$$F=\frac{D_A}{V_A}\frac{s}{\sqrt{\pi D_At}}
=\frac{s}{V_A}\sqrt{\frac{D_A}{\pi t}}.$$

The balance of B at the A face becomes $J=xv_A/V+F$, so $v_A=V(J-F)/x$. The B face is unchanged. Adding the speeds and using equation (1) gives

$$\frac{dX}{dt}=\frac{D_{\rm int}}{x(1-x)X}-\frac{VF}{x}.$$

Both terms on the right allow parabolic growth. Set $X=K\sqrt t$, so that $X\,dX/dt=K^2/2$, and multiply the equation by $X$:

$$\frac{K^2}{2}=\frac{D_{\rm int}}{x(1-x)}
-\frac{V}{V_A}\frac{sK}{x}\sqrt{\frac{D_A}{\pi}}.$$

Solve for $D_{\rm int}$, take out the factor $x(1-x)K^2/2$, and replace $K$ by $X/\sqrt t$:

$$D_{\rm int}=x(1-x)\frac{X^2}{2t}
\left[1+\frac{2V}{V_A}\frac{s}{xX}\sqrt{\frac{D_At}{\pi}}\right].$$

For Sb in Al near 600 °C, where both elements are solid, take the rough values $s=2\times10^{-4}$ and $D_A=1\times10^{-12}$ m²/s. Then $\sqrt{D_At/\pi}=178$ µm, and the correction is

$$2\times\frac{17.3}{10.0}\times\frac{2\times10^{-4}\times178\ \text{µm}}{0.5\times10\ \text{µm}}
=0.025.$$

With these values the deduced $D_{\rm int}$ rises by 2.5 %. This gives only the order of magnitude. The correction is proportional to $s\sqrt{D_A}$, and the value of $s$ is near the maximum solubility, which is reached somewhat above 600 °C. Halving both $s$ and $D_A$ would bring the correction below 1 %. The fixed-interface approximation is reasonable because $\sqrt{D_At}=316$ µm is far larger than the 2.9 µm of Al consumed. Solubility of Al in Sb would add a similar term, which is not estimated here.

The diffusion calculation was repeated with $x=0.5$, range width 0.01, equal molar volumes, $s=0.02$ and $D_A=40$ in its units. Equation (3) then recovered 0.915 of the true value, while the corrected formula recovered 1.011, again within 3 %. Since growth remains parabolic, a straight plot of $X^2$ against $t$ does not rule out this loss.

## Variation 2: a slow reaction at an interface

**Question.** Suppose the interface reaction resists the flux as much as an extra compound layer of thickness $X^*=0.5$ µm. What is $D_{\rm int}$ now?

**Solution.** The available driving force must act across the layer and the extra resistance, so $X$ in equation (1) is replaced by $X+X^*$. We take $X^*$ as constant. This holds when the interface flux is proportional to the composition drop across the interface and $D$ is uniform over the range. If $D$ varies strongly with composition, the effective $X^*$ changes as the layer thickens. The atom balances are unchanged:

$$\frac{dX}{dt}=\frac{D_{\rm int}}{x(1-x)(X+X^*)}.$$

Multiply by $X+X^*$ and integrate from zero thickness:

$$\frac{X^2}{2}+X^*X=\frac{D_{\rm int}\,t}{x(1-x)}
\quad\Longrightarrow\quad
D_{\rm int}=x(1-x)\frac{X^2}{2t}\left(1+\frac{2X^*}{X}\right).$$

The factor is $1+2\times0.5/10=1.10$, so $D_{\rm int}$ rises by 10 % to about $1.4\times10^{-16}$ m²/s. The value of $X^*$ is assumed, not known for Al–Sb.

When $X\ll X^*$, the thickness grows in proportion to time. When $X\gg X^*$, the parabolic law returns. Several annealing times at the same temperature can separate the two resistances. Dividing the integrated equation by $X$ and rearranging gives

$$\frac tX=\frac{x(1-x)}{D_{\rm int}}\left(\frac X2+X^*\right).$$

As long as $X^*$ is constant, a plot of $t/X$ against $X$ is a straight line. Its slope gives $D_{\rm int}$, and its intercept divided by its slope gives $2X^*$. The single thickness in the original problem cannot make this distinction, so its answer depends on the stated assumption of diffusion control.

The numerical output follows below.

## Values computed for the example and the checks

```
Recovered D_int / true D_int from the full diffusion equation:
  x = 0.50, range width 0.01: layer 40.13 cells, ratio 1.006
  x = 0.50, range width 0.02: layer 40.26 cells, ratio 1.013
  x = 0.25, range width 0.01: layer 46.39 cells, ratio 1.009
  with soluble A side: uncorrected ratio 0.915, corrected ratio 1.011
Atomic fraction x: 0.5
Layer thickness X: 10.0 um
Growth time t: 1.0e+05 s
X^2/(2t): 5.000e-16 m2/s
x(1-x): 0.250
Integrated diffusivity D_int: 1.250e-16 m2/s
Integrated diffusivity D_int: 1.250e-12 cm2/s
Growth rate at time t: 5.00e-11 m/s
Mean D if the range were 0.001 wide: 1.25e-13 m2/s
Rough densities Al, Sb, AlSb: 2.7, 6.7, 4.3 g/cm3
Volume per mole of atoms Al, Sb, AlSb: 10.0, 18.2, 17.3 cm3/mol
Consumed Al: 2.9 um
Consumed Sb: 5.3 um
Consumed in total: 8.1 um
Error in D_int if consumed thickness replaces X: -34 %
Rough solubility of Sb in Al: 2e-04 atomic fraction
Rough diffusivity of Sb in Al near 600 C: 1e-12 m2/s
Rise of D_int from this solubility: 2.5 %
Assumed interface resistance X*: 0.5 um of layer
Rise of D_int from this resistance: 10 %
Change of D_int for X larger by 5 %: 10.3 %
```
